# Thickness and high-frequency permittivity in Tauc-Lorentz ellipsometry of phase-change films: verification in Python

```python
"""Ellipsometry of a thin phase-change film: causal Tauc-Lorentz fit and SVD.

Result under test: for a very thin film (thickness d, permittivity eps) in air
on a substrate eps_s, the change of rho = r_p/r_s is K*d*f(eps), with
f = (eps-1)(eps-eps_s)/eps. Thickness, oscillator amplitude A and eps_inf
therefore share one weak direction, which the SVD of the Jacobian displays.
E: photon energy (eV); E0, C, Eg: resonance, width, gap (eV); A in eV.
Parameters are fitted as logarithms, in the order d, eps_inf, A, E0, C, Eg.
Time factor exp(-i omega t); data are cos2Psi, sin2Psi cosDelta, sin2Psi sinDelta.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

HBARC = const.hbar * const.c / const.e * 1e9      # eV nm
SILICA = 2.1
ENERGY = np.linspace(0.75, 3.5, 56)
ANGLES = np.radians([55.0, 65.0, 75.0])[:, None]
NOISE = 1e-3
NAMES = ["d", "eps_inf", "A", "E0", "C", "Eg"]
TRUE = np.array([10.0, 1.5, 110.0, 2.6, 3.6, 0.65])
X_TRUE = np.log(TRUE)
E_TEL = 2 * np.pi * HBARC / 1550.0


def tauc_lorentz(energy, eps_inf, amp, e0, width, gap):
    """Closed Kramers-Kronig form, evaluated just above the real axis."""
    z = np.asarray(energy) + 1e-12j
    g = np.sqrt(e0**2 - width**2 / 4 + 0j)
    den = (z**2 - e0**2)**2 + width**2 * z**2
    total = ((z - gap)**2 * np.log(gap - z)
             - (z + gap)**2 * np.log(gap + z)) / (2 * z * den)
    for p in (g + 0.5j * width, g - 0.5j * width,
              -g + 0.5j * width, -g - 0.5j * width):
        slope = 4 * p * (p**2 - e0**2) + 2 * width**2 * p
        total = total + (p - gap)**2 * np.log(gap - p) / (slope * (p**2 - z**2))
    return eps_inf - 2 * amp * e0 * width / np.pi * total


def absorption(energy, amp, e0, width, gap):
    """Defining imaginary part of the Tauc-Lorentz model."""
    if energy <= gap:
        return 0.0
    den = (energy**2 - e0**2)**2 + width**2 * energy**2
    return amp * e0 * width * (energy - gap)**2 / (den * energy)


def reflection(pol, energy, theta, layers, eps_sub):
    """Layers are (permittivity, thickness), listed from the air side."""
    sin2 = np.sin(theta)**2
    k0 = energy / HBARC
    q_air = np.cos(theta)
    field = 1.0
    flux = np.sqrt(eps_sub - sin2 + 0j) / (eps_sub if pol == "p" else 1.0)
    for eps, thick in reversed(layers):
        kz = np.sqrt(eps - sin2 + 0j)
        q = kz / (eps if pol == "p" else 1.0)
        cos, sin = np.cos(k0 * kz * thick), np.sin(k0 * kz * thick)
        field, flux = (cos * field - 1j * sin / q * flux,
                       -1j * q * sin * field + cos * flux)
    return (q_air * field - flux) / (q_air * field + flux)


def rho_of(energy, theta, layers, eps_sub=SILICA):
    return (reflection("p", energy, theta, layers, eps_sub)
            / reflection("s", energy, theta, layers, eps_sub))


def signals(layers, eps_sub=SILICA, angles=ANGLES):
    rho = rho_of(ENERGY, angles, layers, eps_sub)
    norm = 1 + abs(rho)**2
    return np.array([(2 - norm) / norm, 2 * rho.real / norm,
                     2 * rho.imag / norm]).ravel()


def model(x, angles=ANGLES):
    p = np.exp(x)
    return signals([(tauc_lorentz(ENERGY, *p[1:]), p[0])], angles=angles)


def jacobian(func, x, h=1e-5):
    cols = []
    for step in h * np.eye(len(x)):
        cols.append((func(x + step) - func(x - step)) / (2 * h))
    return np.array(cols).T


def covariance(jac):
    _, s, vt = np.linalg.svd(jac, full_matrices=False)
    return (vt.T / s**2) @ vt


def correlation(cov):
    return cov[0, 1] / np.sqrt(cov[0, 0] * cov[1, 1])


def fit(data, start, sigma=NOISE, damp=1e-3, iterations=100):
    """Levenberg-Marquardt steps built from the singular values."""
    x = np.array(start, float)
    res = (data - model(x)) / sigma
    cost = res @ res
    for _ in range(iterations):
        u, s, vt = np.linalg.svd(jacobian(model, x) / sigma, full_matrices=False)
        step = vt.T @ (s / (s**2 + damp * s[0]**2) * (u.T @ res))
        step = np.clip(step, -0.5, 0.5)
        trial = (data - model(x + step)) / sigma
        new_cost = trial @ trial
        if new_cost < cost:
            x, res, cost, damp = x + step, trial, new_cost, damp / 10
        else:
            damp *= 10
        if np.max(abs(step)) < 1e-7:
            break
    return x, cost


def index_tel(x):
    return np.sqrt(tauc_lorentz(E_TEL, *np.exp(x)[1:])).real


# Causal permittivity against principal-value quadrature of its absorption
kk_error = 0.0
for e in (0.8, 2.0, 3.5):
    weight = lambda t: t * absorption(t, *TRUE[2:])
    near = quad(lambda t: weight(t) / (t + e), TRUE[5], 10.0,
                weight="cauchy", wvar=e, limit=200)[0]
    far = quad(lambda t: weight(t) / (t**2 - e**2), 10.0, np.inf, limit=200)[0]
    direct = (TRUE[1] + 2 / np.pi * (near + far)
              + 1j * absorption(e, *TRUE[2:]))
    kk_error = max(kk_error, abs(direct - tauc_lorentz(e, *TRUE[1:])))
assert kk_error < 1e-6
assert abs(tauc_lorentz(1000.0, *TRUE[1:]) - TRUE[1]) < 1e-3

# Transfer matrices against direct integration of Maxwell's equations
ode_error = 0.0
angle, e = np.radians(65.0), 2.0
eps = complex(tauc_lorentz(e, *TRUE[1:]))
sin2 = np.sin(angle)**2
for pol in "sp":
    a, b = (1.0, eps - sin2) if pol == "s" else (eps, 1 - sin2 / eps)
    q_sub = np.sqrt(SILICA - sin2) / (SILICA if pol == "p" else 1.0)
    sol = solve_ivp(lambda z, y: 1j * e / HBARC * np.array([a * y[1], b * y[0]]),
                    (TRUE[0], 0.0), np.array([1.0, q_sub], complex),
                    rtol=1e-10, atol=1e-12)
    f0, g0 = sol.y[:, -1]
    r_ode = (np.cos(angle) * f0 - g0) / (np.cos(angle) * f0 + g0)
    r_mat = reflection(pol, e, angle, [(eps, TRUE[0])], SILICA)
    ode_error = max(ode_error, abs(r_ode - r_mat))
assert ode_error < 1e-7

# First-order thin-film law and the signal left along the shared direction
eps_film = tauc_lorentz(ENERGY, *TRUE[1:])
two_angles = ANGLES[1:]
c, s2 = np.cos(two_angles), np.sin(two_angles)**2
bare = rho_of(ENERGY, two_angles, [])
gain = (2j * ENERGY / HBARC * bare * c * s2 * SILICA
        / ((1 - SILICA) * (SILICA * c**2 - s2)))
tiny = 1e-4
change = rho_of(ENERGY, two_angles, [(eps_film, tiny)]) - bare
law = gain * tiny * (eps_film - 1) * (eps_film - SILICA) / eps_film
thin_error = np.max(abs(change / law - 1))
assert thin_error < 2e-3
offset = 1 + SILICA


def along_valley(t, thickness):
    """Finite move: d grows by exp(t), A and eps_inf-offset shrink."""
    p = TRUE.copy()
    p[0] = thickness * np.exp(t)
    p[1] = offset + (TRUE[1] - offset) * np.exp(-t)
    p[2] *= np.exp(-t)
    return p


def rho_valley(t):
    p = along_valley(t, tiny)
    return rho_of(ENERGY, two_angles, [(tauc_lorentz(ENERGY, *p[1:]), p[0])])


slope = (rho_valley(1e-3) - rho_valley(-1e-3)) / 2e-3
left = gain * tiny * SILICA * (2 * eps_film - offset) / eps_film**2
valley_error = np.linalg.norm(slope - left) / np.linalg.norm(left)
valley_ratio = np.linalg.norm(left) / np.linalg.norm(law)
assert valley_error < 2e-2

# Constant real film: the two columns become parallel in the thin limit
flat = jacobian(lambda y: signals([(np.exp(y[1]), np.exp(y[0]))]),
                np.log([1e-3, 9.0]))
flat_cos = flat[:, 0] @ flat[:, 1] / np.prod(np.linalg.norm(flat, axis=0))
assert flat_cos > 1 - 1e-6

# Dispersive film, spectral shape fixed: weak vector of d, eps_inf, A
x_thin = X_TRUE.copy()
x_thin[0] = np.log(0.01)
j_thin = jacobian(model, x_thin)[:, :3]
weak_thin = np.linalg.svd(j_thin, full_matrices=False)[2][-1]
weak_thin = weak_thin * np.sign(weak_thin[0])
expected = np.array([1.0, (offset - TRUE[1]) / TRUE[1], -1.0])
overlap = weak_thin @ expected / np.linalg.norm(expected)
corr_thin = correlation(covariance(j_thin))
assert overlap > 0.95 and corr_thin > 0.5

# Singular values and covariance of the full example
jac = jacobian(model, X_TRUE) / NOISE
_, sing, vt = np.linalg.svd(jac, full_matrices=False)
weak = vt[-1] * np.sign(vt[-1][0])
cov = covariance(jac)
std = np.sqrt(np.diag(cov))
corr = correlation(cov)
std_known_d = np.sqrt(covariance(jac[:, 1:])[0, 0])
assert abs(std_known_d / (std[1] * np.sqrt(1 - corr**2)) - 1) < 1e-5
grad_n = jacobian(lambda x: np.array([index_tel(x)]), X_TRUE)[0]
std_n = np.sqrt(grad_n @ cov @ grad_n)


def sheet(x):
    value = tauc_lorentz(E_TEL, *np.exp(x)[1:])
    return np.array([np.log(np.exp(x[0])
                     * ((value - 1) * (value - SILICA) / value).real)])


grad_sheet = jacobian(sheet, X_TRUE)[0]
std_sheet = np.sqrt(grad_sheet @ cov @ grad_sheet)

# Repeated nonlinear fits against the covariance from the singular values
rng = np.random.default_rng(7)
clean = model(X_TRUE)


def repeated_fits(sigma, count=120):
    found = []
    for _ in range(count):
        data = clean + sigma * rng.standard_normal(clean.size)
        found.append(fit(data, X_TRUE, sigma, 1e-12, 6)[0])
    return np.array(found)


small = repeated_fits(NOISE / 10)
small_std = small.std(axis=0, ddof=1) * 10
small_corr = np.corrcoef(small[:, 0], small[:, 1])[0, 1]
small_n = np.std([index_tel(x) for x in small], ddof=1) * 10
assert np.all(abs(small_std / std - 1) < 0.27)
assert abs(np.arctanh(small_corr) - np.arctanh(corr)) < 0.4
assert abs(small_n / std_n - 1) < 0.27
full = repeated_fits(NOISE)
full_std = full.std(axis=0, ddof=1)
full_corr = np.corrcoef(full[:, 0], full[:, 1])[0, 1]

# One fit from a displaced start
data = clean + NOISE * rng.standard_normal(clean.size)
start = X_TRUE + np.log([1.3, 1.4, 0.85, 1.1, 0.85, 0.9])
best, best_cost = fit(data, start)
true_cost = np.sum(((data - clean) / NOISE)**2)
assert 0 <= true_cost - best_cost < 30

print(f"film: d={TRUE[0]:.0f} nm, eps_inf={TRUE[1]}, A={TRUE[2]:.0f} eV, "
      f"E0={TRUE[3]} eV, C={TRUE[4]} eV, Eg={TRUE[5]} eV")
print(f"substrate permittivity {SILICA}; noise per signal {NOISE}; "
      f"{ENERGY.size} energies {ENERGY[0]}-{ENERGY[-1]} eV")
print("angles (deg):", np.degrees(ANGLES.ravel()).round(1),
      "number of data:", clean.size)
for e in (E_TEL, 2.0, 3.5):
    value = complex(tauc_lorentz(e, *TRUE[1:]))
    root = np.sqrt(value)
    print(f"E={e:.4f} eV: eps={value.real:.3f}+{value.imag:.3f}i, "
          f"n={root.real:.3f}, k={root.imag:.4f}")
print(f"largest Kramers-Kronig error {kk_error:.1e}; Maxwell ODE error {ode_error:.1e}")
print(f"thin law: largest relative error {thin_error:.1e} at d={tiny} nm")
print(f"shared direction, thin limit: signal left / thickness signal = {valley_ratio:.4f}, "
      f"formula error {valley_error:.1e}")
print(f"constant real film, d=0.001 nm: 1 - column cosine = {1-flat_cos:.1e}")
print("d=0.01 nm, weak vector (ln d, ln eps_inf, ln A):", weak_thin.round(3))
print("  predicted vector:", (expected / np.linalg.norm(expected)).round(3),
      f"overlap {overlap:.4f}")
print(f"  correlation d-eps_inf: two free {correlation(covariance(j_thin[:, :2])):.4f}, "
      f"with A free {corr_thin:.4f}")
print("10 nm noise-weighted singular values:", " ".join(f"{v:.4g}" for v in sing))
print(f"condition number {sing[0]/sing[-1]:.1f}")
print("weakest vector:", ", ".join(f"{n} {v:+.3f}" for n, v in zip(NAMES, weak)))
print(f"correlation d-eps_inf: two free {correlation(covariance(jac[:, :2])):.4f}, "
      f"with A free {correlation(covariance(jac[:, :3])):.4f}, all six {corr:.4f}")
print("relative standard errors (%):",
      ", ".join(f"{n} {100*v:.3f}" for n, v in zip(NAMES, std)))
print(f"standard error: d {std[0]*TRUE[0]:.4f} nm, eps_inf {std[1]*TRUE[1]:.4f}, "
      f"eps_inf with d known {std_known_d*TRUE[1]:.4f}")
print(f"standard error of n at 1550 nm {std_n:.5f}; "
      f"of d*Re f there {100*std_sheet:.4f} %")
print(f"120 fits, noise/10, scaled: d {100*small_std[0]:.3f} %, "
      f"eps_inf {100*small_std[1]:.3f} %, correlation {small_corr:.4f}")
print(f"120 fits, full noise: d {100*full_std[0]:.3f} %, "
      f"eps_inf {100*full_std[1]:.3f} %, correlation {full_corr:.4f}")
print("displaced start:", ", ".join(f"{n} {v:.3f}" for n, v in zip(NAMES, np.exp(start))))
print("fitted values:", ", ".join(f"{n} {v:.4f}" for n, v in zip(NAMES, np.exp(best))))
print(f"chi-square: fit {best_cost:.2f}, true parameters {true_cost:.2f}")
moved = along_valley(np.log(1.05), TRUE[0])
alone = X_TRUE + np.log(1.05) * np.eye(6)[0]
rms = lambda x: np.sqrt(np.mean((model(x) - clean)**2)) / NOISE
print(f"d +5% at 10 nm: rms signal/noise {rms(alone):.3f} alone, "
      f"{rms(np.log(moved)):.3f} along thin-film direction")
one = jacobian(lambda x: model(x, ANGLES[1:2]), X_TRUE) / NOISE * np.sqrt(3)
cov_one = covariance(one)
print(f"65 deg only, measured three times: d error {100*np.sqrt(cov_one[0,0]):.3f} %, "
      f"eps_inf error {100*np.sqrt(cov_one[1,1]):.3f} %")
print("thickness scan, six free parameters:")
for thick in (2.0, 5.0, 10.0, 20.0, 40.0):
    x = X_TRUE.copy()
    x[0] = np.log(thick)
    j = jacobian(model, x) / NOISE
    sv = np.linalg.svd(j, compute_uv=False)
    cv = covariance(j)
    print(f"  d={thick:.0f} nm: error d {100*np.sqrt(cv[0,0]):.3f} %, eps_inf "
          f"{100*np.sqrt(cv[1,1]):.3f} %, corr {correlation(cv):+.4f}, "
          f"cond {sv[0]/sv[-1]:.1f}")

# Effects left out of the fitted model, placed in noiseless synthetic data
film = (eps_film, TRUE[0])
silica_dispersion = 1 + 1.1 / (1 - (ENERGY / 13.0)**2)
background = (TRUE[1] - 1) * (1 / (1 - (ENERGY / 10.0)**2) - 1)
cases = {
    "1 nm surface layer, eps=4": signals([(4.0, 1.0), film]),
    "substrate dispersion": signals([film], eps_sub=silica_dispersion),
    "angle offset 0.05 deg": signals([film], angles=ANGLES + np.radians(0.05)),
    "background pole at 10 eV": signals([(eps_film + background, TRUE[0])]),
}
print(f"neglected effects, refitted (true n at 1550 nm {index_tel(X_TRUE):.4f}):")
for label, altered in cases.items():
    x, cost = fit(altered, X_TRUE)
    print(f"  {label}: d={np.exp(x[0]):.3f} nm, eps_inf={np.exp(x[1]):.3f}, "
          f"n={index_tel(x):.4f}, rms/noise={np.sqrt(cost/clean.size):.3f}")
print("all assertions hold")
```

It prints:

```
film: d=10 nm, eps_inf=1.5, A=110 eV, E0=2.6 eV, C=3.6 eV, Eg=0.65 eV
substrate permittivity 2.1; noise per signal 0.001; 56 energies 0.75-3.5 eV
angles (deg): [55. 65. 75.] number of data: 504
E=0.7999 eV: eps=18.157+0.632i, n=4.262, k=0.0742
E=2.0000 eV: eps=14.644+15.780i, n=4.253, k=1.8552
E=3.5000 eV: eps=-0.665+12.649i, n=2.450, k=2.5818
largest Kramers-Kronig error 1.5e-11; Maxwell ODE error 2.4e-13
thin law: largest relative error 2.7e-05 at d=0.0001 nm
shared direction, thin limit: signal left / thickness signal = 0.0152, formula error 2.3e-04
constant real film, d=0.001 nm: 1 - column cosine = 4.2e-10
d=0.01 nm, weak vector (ln d, ln eps_inf, ln A): [ 0.583  0.572 -0.577]
  predicted vector: [ 0.565  0.602 -0.565] overlap 0.9993
  correlation d-eps_inf: two free -0.2142, with A free 0.9940
10 nm noise-weighted singular values: 1.245e+04 7718 1938 700.2 243.7 49.04
condition number 253.8
weakest vector: d +0.679, eps_inf +0.514, A -0.357, E0 +0.126, C +0.319, Eg +0.174
correlation d-eps_inf: two free -0.1639, with A free 0.8266, all six 0.9154
relative standard errors (%): d 1.393, eps_inf 1.097, A 0.737, E0 0.260, C 0.670, Eg 0.383
standard error: d 0.1393 nm, eps_inf 0.0165, eps_inf with d known 0.0066
standard error of n at 1550 nm 0.02528; of d*Re f there 0.0440 %
120 fits, noise/10, scaled: d 1.349 %, eps_inf 1.175 %, correlation 0.9271
120 fits, full noise: d 1.546 %, eps_inf 1.237 %, correlation 0.9307
displaced start: d 13.000, eps_inf 2.100, A 93.500, E0 2.860, C 3.060, Eg 0.585
fitted values: d 9.8604, eps_inf 1.4846, A 110.9734, E0 2.5919, C 3.5788, Eg 0.6484
chi-square: fit 519.99, true parameters 531.22
d +5% at 10 nm: rms signal/noise 13.361 alone, 4.416 along thin-film direction
65 deg only, measured three times: d error 1.392 %, eps_inf error 1.100 %
thickness scan, six free parameters:
  d=2 nm: error d 3.562 %, eps_inf 3.244 %, corr +0.9718, cond 449.1
  d=5 nm: error d 1.675 %, eps_inf 1.658 %, corr +0.9521, cond 299.4
  d=10 nm: error d 1.393 %, eps_inf 1.097 %, corr +0.9154, cond 253.8
  d=20 nm: error d 0.381 %, eps_inf 0.536 %, corr -0.4918, cond 79.1
  d=40 nm: error d 0.050 %, eps_inf 0.632 %, corr +0.4805, cond 63.7
neglected effects, refitted (true n at 1550 nm 4.2618):
  1 nm surface layer, eps=4: d=11.611 nm, eps_inf=1.693, n=4.0231, rms/noise=0.140
  substrate dispersion: d=9.799 nm, eps_inf=1.430, n=4.2986, rms/noise=0.136
  angle offset 0.05 deg: d=9.840 nm, eps_inf=1.490, n=4.2778, rms/noise=0.319
  background pole at 10 eV: d=9.588 nm, eps_inf=1.466, n=4.3410, rms/noise=0.201
all assertions hold
```
